# The Zerbst relation for a pulsed MOS capacitor: a numerical check

```python
"""
Zerbst relation for a pulsed p-type MOS capacitor at constant gate voltage:
  -d/dt (Cox/C)^2 = 2 ni Cox/(N CF tau_g) * (CF/C - 1) + 2 ni s Cox/(N eps)
C: high-frequency capacitance per area, CF: its final value, Cox: oxide value,
N: acceptor density, ni: intrinsic density, eps: silicon permittivity,
tau_g: generation lifetime, s: constant surface generation velocity.
Model A: depletion approximation with sheet electrons, integrated in time.
Model B: Poisson first integral with mobile carriers and the full trap rate.
Lengths are in cm, charges in C/cm^2, capacitances in F/cm^2.
In model B potentials are in kT/q, lengths in Debye lengths, and charges in
q*N*(Debye length); split is the quasi-Fermi level separation.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

# ---------- chosen parameters, rough silicon regime ----------
q = sc.e
T = 300.0
vt = sc.k * T / q
N = 1e15
ni = 1e10
eps = 11.7 * sc.epsilon_0 / 100
eps_ox = 3.9 * sc.epsilon_0 / 100
tox = 100e-7
VG = 10.0                       # gate voltage measured from flat band
tau_n = tau_p = 5e-6
s = 1.0
Cox = eps_ox / tox
uF = np.log(N / ni)


def generation_lifetime(trap):
    """trap: level above midgap in units of kT"""
    return tau_p * np.exp(trap) + tau_n * np.exp(-trap)


tau_g = generation_lifetime(0.0)

# ---------- model A: sheet electrons and sharp depletion edge ----------


def depletion_width(V, Qn):
    a2 = q * N / (2 * eps)
    a1 = q * N / Cox
    drive = V - Qn / Cox
    return 2 * drive / (a1 + np.sqrt(a1**2 + 4 * a2 * drive))


def capacitance(Qn):
    """differentiate gate charge with the electron charge frozen"""
    h = 1e-3
    dW = depletion_width(VG + h, Qn) - depletion_width(VG - h, Qn)
    return q * N * dW / (2 * h)


psiF = 2 * vt * uF
WF = np.sqrt(2 * eps * psiF / (q * N))
QnF = Cox * (VG - psiF) - q * N * WF
W0 = depletion_width(VG, 0.0)
yF = Cox / capacitance(QnF)
y0 = Cox / capacitance(0.0)
CF = Cox / yF
slope = 2 * ni * Cox / (N * CF * tau_g)
intercept = 2 * ni * s * Cox / (N * eps)
rate_a = 2 * ni / (N * tau_g)
y_star = yF - intercept / rate_a


def time_formula(y):
    log_part = y_star * np.log((y0 - y_star) / (y - y_star))
    return 2 / rate_a * (y0 - y + log_part)


tF = time_formula(yF)


def electron_supply(t, Q):
    W = depletion_width(VG, Q[0])
    return [q * ni * ((W - WF) / tau_g + s)]


run = solve_ivp(electron_supply, (0, tF), [0.0], method="DOP853",
                rtol=1e-11, atol=1e-18, max_step=0.2, dense_output=True)
assert run.success


def y_at(t):
    return Cox / capacitance(run.sol(t)[0])


def fall_rate(t):
    h = 0.01
    return -(y_at(t + h)**2 - y_at(t - h)**2) / (2 * h)


times = np.linspace(0.02, 0.9, 12) * tF
X_A = np.array([y_at(t) / yF - 1 for t in times])
Y_A = np.array([fall_rate(t) for t in times])
err_line = np.max(np.abs(Y_A / (slope * X_A + intercept) - 1))
err_time = max(abs(time_formula(y_at(t)) / t - 1) for t in times)
assert err_line < 1e-4
assert err_time < 1e-5
assert abs(y_at(tF) / yF - 1) < 1e-5
fit_A = np.polyfit(X_A, Y_A, 1)
tau_A = 2 * ni * yF / (N * fit_A[0])
s_A = fit_A[1] * N * eps / (2 * ni * Cox)
assert abs(tau_A / tau_g - 1) < 1e-3 and abs(s_A / s - 1) < 1e-2

# ---------- model B: mobile carriers and full trap statistics ----------
L = np.sqrt(eps * vt / (q * N))
kappa = Cox * L / eps
charge_to_kT = q * N * L / (Cox * vt)
minority = (ni / N)**2
nodes, weights = np.polynomial.legendre.leggauss(10)


def field(u, split):
    """electric field in units of kT/(q * Debye length)"""
    holes = np.expm1(-u) + u
    electrons = minority * np.exp(-split) * (np.expm1(u) - u)
    return np.sqrt(2 * (holes + electrons))


def mesh(us, panels):
    edges = np.linspace(0, us, panels + 1)
    half = us / panels / 2
    mid = (edges[1:] + edges[:-1]) / 2
    u = (mid[:, None] + half * nodes).ravel()
    return u, np.tile(half * weights, panels)


def charges(us, split, panels):
    """electron charge and uncovered acceptor charge"""
    u, w = mesh(us, panels)
    w = w / field(u, split)
    qn = np.sum(w * minority * np.exp(-split) * np.expm1(u))
    qd = np.sum(-w * np.expm1(-u))
    return np.array([qn, qd])


def surface_potential(split):
    def balance(us):
        return us + charge_to_kT * field(us, split) - VG / vt
    return brentq(balance, 1e-3, min(VG / vt, split + 60), xtol=1e-12)


def generation_width(us, split, trap, panels):
    """integral of the excess trap rate divided by ni/tau_g"""
    def relative_rate(u):
        n = np.exp(u - split - uF)
        p = np.exp(uF - u)
        bottom = tau_p * (n + np.exp(trap)) + tau_n * (p + np.exp(-trap))
        return generation_lifetime(trap) * (-np.expm1(-split)) / bottom
    u, w = mesh(us, panels)
    return np.sum(w * (relative_rate(u) - relative_rate(0.0))
                  / field(u, split))


def full_state(split, panels):
    """Cox/C at fixed electron number, with both charges"""
    us = surface_potential(split)
    h = 1e-3
    d_us = (charges(us + h, split, panels)
            - charges(us - h, split, panels)) / (2 * h)
    d_sp = (charges(us, split + h, panels)
            - charges(us, split - h, panels)) / (2 * h)
    cs = d_us[1] - d_sp[1] * d_us[0] / d_sp[0]
    qn, qd = charges(us, split, panels)
    return 1 + kappa / cs, qn, qd, us


def dy2_dqn(split, panels):
    h = 0.5
    up = full_state(split + h, panels)
    down = full_state(split - h, panels)
    return (up[0]**2 - down[0]**2) / (up[1] - down[1])


yF_B, qnF_B, qdF_B, usF_B = full_state(0.0, 200)
err_gauss = err_cap = err_balance = err_width = 0.0
shallow = 0.1 / vt              # trap 0.1 eV above midgap
for v in np.linspace(20, 280, 14):
    y, qn, qd, us = full_state(v, 200)
    err_gauss = max(err_gauss, abs((qn + qd) / field(us, v) - 1))
    err_cap = max(err_cap, abs((1 + kappa * qd) / y - 1))
    # sheet-model law d(y^2)/dQn = -2 Cox/(q N eps), in scaled charge
    law = -2 * Cox / (q * N * eps) * q * N * L
    err_balance = max(err_balance, abs(dy2_dqn(v, 200) / law - 1))
    for trap in (0.0, shallow):
        tg = generation_lifetime(trap)
        u1 = uF - np.log(tg / tau_n)
        u2 = v + uF + np.log(tg / tau_p)
        estimate = np.sqrt(2) * (np.sqrt(u2 - 1) - np.sqrt(u1 - 1))
        actual = generation_width(us, v, trap, 200)
        err_width = max(err_width, abs(estimate / actual - 1))
assert err_gauss < 1e-8
assert err_cap < 0.06           # finite inversion-layer thickness
assert err_balance < 0.06       # same cause
assert err_width < 0.03         # smooth edges replaced by sharp ones


def zerbst_fit(trap, panels):
    """read tau_g and s from model B as if it were measured data"""
    X, Y = [], []
    final = full_state(0.0, panels)[0]
    for v in np.linspace(50, 250, 15):
        y, qn, qd, us = full_state(v, panels)
        wg = generation_width(us, v, trap, panels)
        supply = ni / N * wg / generation_lifetime(trap)
        X.append(y / final - 1)
        Y.append(-dy2_dqn(v, panels) * supply)
    m, c = np.polyfit(X, Y, 1)
    r2 = np.corrcoef(X, Y)[0, 1]**2
    return 2 * ni * final / (N * m), c * N * eps / (2 * ni * Cox), r2


tau_mid, s_mid, r2_mid = zerbst_fit(0.0, 200)
tau_sh, s_sh, r2_sh = zerbst_fit(shallow, 200)
tau_fine = zerbst_fit(0.0, 400)[0]
tg_sh = generation_lifetime(shallow)
assert min(r2_mid, r2_sh) > 0.998
assert 0.8 < tau_mid / tau_g < 1.0
assert abs((tau_sh / tg_sh) / (tau_mid / tau_g) - 1) < 0.06
assert s_mid > 0                # bulk generation imitates surface generation
assert abs(tau_fine / tau_mid - 1) < 1e-5

v_show = 4.0 / vt
y_s, qn_s, qd_s, us_s = full_state(v_show, 200)
wg_s = generation_width(us_s, v_show, 0.0, 200)

# ---------- sizes of neglected effects, with rough silicon inputs ----------
F0 = q * N * W0 / eps
Fox = (VG - psiF) / tox
J0 = q * ni * ((W0 - WF) / tau_g + s)
avalanche = W0 * quad(lambda z: 7.0e5 * np.exp(-1.23e6 / (F0 * z)),
                      0.01, 1)[0]
barrier = 3.1 * q
m_ox = 0.42 * sc.m_e
Fox_SI = Fox * 100
exponent = (4 * np.sqrt(2 * m_ox) * barrier**1.5
            / (3 * q * sc.hbar * Fox_SI))
J_tunnel = (q**3 * Fox_SI**2 * sc.m_e / (8 * np.pi * sc.h * barrier * m_ox)
            * np.exp(-exponent)) / 1e4
J_diffusion = q * ni**2 / N * np.sqrt(35.0 / tau_n)
# charged trap: one of the two emission steps has a lowered barrier
lowering = np.sqrt(q * F0 / (np.pi * eps))
g = lowering / vt
emission_gain = (1 + (g - 1) * np.exp(g)) / g**2 + 0.5
charged_gain = 2 / (1 + 1 / emission_gain)
# neutral trap: semiclassical phonon-assisted tunnelling, mass 0.25; not valid
# at this low field, where the exact Airy density of states adds only about 0.02
K = (4 / 3 * np.sqrt(2 * 0.25 * sc.m_e) * (sc.k * T)**1.5
     / (q * sc.hbar * F0 * 100))
tunnel_gain = quad(lambda w: np.exp(w - K * w**1.5), 0, 0.56 / vt)[0]
ni_per_K = (1.2 / (2 * vt) + 1.5) / T
n_surface = N * minority * np.exp(usF_B)
F_well = (q * N * WF + QnF / 2) / eps * 100
m_z = 0.92 * sc.m_e
E0 = 2.338 * (sc.hbar**2 / (2 * m_z))**(1 / 3) * (q * F_well)**(2 / 3)
centroid_nm = 2 * E0 / (3 * q * F_well) * 1e9
oxide_shift = centroid_nm * eps_ox / eps / (tox * 1e7)
assert avalanche < 1e-3 and J_tunnel < 1e-6 * J0
assert J_diffusion < 0.01 * J0

# ---------- numbers for the text ----------
print(f"T = {T:.0f} K, kT/q = {vt:.5f} V")
print(f"N = {N:.1e} cm^-3, ni = {ni:.1e} cm^-3")
print(f"relative permittivities: Si {11.7}, oxide {3.9}")
print(f"oxide = {tox*1e7:.0f} nm, gate step from flat band = {VG:.1f} V")
print(f"tau_n = tau_p = {tau_n*1e6:.1f} us, tau_g = {tau_g*1e6:.1f} us")
print(f"surface generation velocity s = {s:.1f} cm/s")
print(f"Cox = {Cox*1e9:.2f} nF/cm^2")
print(f"final surface potential (model A) = {psiF:.4f} V")
print(f"W: initial {W0*1e4:.3f} um, final {WF*1e4:.3f} um")
print(f"C/Cox: initial {1/y0:.4f}, final {1/yF:.4f}")
print(f"Cox/C: initial {y0:.3f}, final {yF:.3f}")
print(f"Zerbst slope = {slope:.3f} 1/s")
print(f"Zerbst intercept = {intercept:.3f} 1/s")
print(f"time to reach CF in model A = {tF:.2f} s")
print("model A: t (s), C/Cox, CF/C-1, fall rate of (Cox/C)^2 (1/s)")
for t in (0.5, 2.0, 5.0, 10.0, 15.0):
    y = y_at(t)
    print(f"  {t:5.1f}  {1/y:.4f}  {y/yF-1:.4f}  {fall_rate(t):.3f}")
print(f"model A fit: tau_g {tau_A*1e6:.3f} us, s {s_A:.3f} cm/s")
print(f"largest relative error, line = {err_line:.1e}")
print(f"largest relative error, time formula = {err_time:.1e}")
print("model B, no surface generation, splitting 0.52 to 7.24 V:"
      if abs(20*vt-0.52) < 0.01 and abs(280*vt-7.24) < 0.01 else
      f"model B, splitting {20*vt:.2f} to {280*vt:.2f} V:")
print(f"  width-capacitance deviation up to {100*err_cap:.2f} %")
print(f"  charge-balance deviation up to {100*err_balance:.2f} %")
print(f"  W_g formula deviation up to {100*err_width:.2f} %")
print(f"model B final Cox/C = {yF_B:.3f}")
print(f"at 4 V splitting: W_g = {wg_s*L*1e4:.3f} um")
print(f"at 4 V splitting: W - W_F = {(qd_s-qdF_B)*L*1e4:.3f} um")
print(f"model B fit range: splitting {50*vt:.2f} to {250*vt:.2f} V")
print(f"midgap trap: true tau_g {tau_g*1e6:.2f}, fit {tau_mid*1e6:.2f} us")
print(f"midgap trap: false s = {s_mid:.2f} cm/s, R^2 = {r2_mid:.5f}")
print(f"0.1 eV trap: true tau_g {tg_sh*1e6:.1f}, fit {tau_sh*1e6:.1f} us")
print(f"0.1 eV trap: false s = {s_sh:.3f} cm/s, R^2 = {r2_sh:.5f}")
print(f"tau shift on doubling mesh = {abs(tau_fine-tau_mid)*1e6:.1e} us")
print(f"peak Si field = {F0/1e6:.4f} MV/cm, oxide = {Fox/1e6:.3f} MV/cm")
print(f"initial generation current = {J0*1e9:.2f} nA/cm^2")
print(f"avalanche integral = {avalanche:.1e}")
print(f"oxide tunnelling current = {J_tunnel:.1e} A/cm^2")
print(f"bulk diffusion / initial generation = {J_diffusion/J0:.1e}")
print(f"charged-trap barrier lowering at peak field = {lowering:.4f} eV")
print(f"charged-trap generation factor at peak field = {charged_gain:.2f}")
print(f"trap tunnelling, WKB added fraction (far too high) = {tunnel_gain:.2f}")
print(f"change of ni and slope with T = {100*ni_per_K:.1f} % per K")
print(f"final surface n / band density 2.8e19 = {n_surface/2.8e19:.2f}")
print(f"lowest-state centroid, triangular well = {centroid_nm:.2f} nm")
print(f"lowest-state centroid as oxide thickness share = {100*oxide_shift:.2f} %")
print("finished without a failed check")
```

Output:

```
T = 300 K, kT/q = 0.02585 V
N = 1.0e+15 cm^-3, ni = 1.0e+10 cm^-3
relative permittivities: Si 11.7, oxide 3.9
oxide = 100 nm, gate step from flat band = 10.0 V
tau_n = tau_p = 5.0 us, tau_g = 10.0 us
surface generation velocity s = 1.0 cm/s
Cox = 34.53 nF/cm^2
final surface potential (model A) = 0.5953 V
W: initial 3.309 um, final 0.877 um
C/Cox: initial 0.0831, final 0.2548
Cox/C: initial 12.029, final 3.925
Zerbst slope = 7.849 1/s
Zerbst intercept = 0.667 1/s
time to reach CF in model A = 19.71 s
model A: t (s), C/Cox, CF/C-1, fall rate of (Cox/C)^2 (1/s)
    0.5  0.0856  1.9761  16.178
    2.0  0.0938  1.7169  14.143
    5.0  0.1139  1.2364  10.371
   10.0  0.1608  0.5845  5.255
   15.0  0.2168  0.1753  2.042
model A fit: tau_g 10.000 us, s 1.000 cm/s
largest relative error, line = 9.1e-07
largest relative error, time formula = 7.1e-08
model B, no surface generation, splitting 0.52 to 7.24 V:
  width-capacitance deviation up to 1.58 %
  charge-balance deviation up to 3.00 %
  W_g formula deviation up to 0.66 %
model B final Cox/C = 4.023
at 4 V splitting: W_g = 1.785 um
at 4 V splitting: W - W_F = 1.531 um
model B fit range: splitting 1.29 to 6.46 V
midgap trap: true tau_g 10.00, fit 9.33 us
midgap trap: false s = 1.46 cm/s, R^2 = 0.99998
0.1 eV trap: true tau_g 239.4, fit 226.0 us
0.1 eV trap: false s = 0.123 cm/s, R^2 = 0.99998
tau shift on doubling mesh = 2.6e-07 us
peak Si field = 0.0512 MV/cm, oxide = 0.940 MV/cm
initial generation current = 40.55 nA/cm^2
avalanche integral = 3.2e-10
oxide tunnelling current = 2.8e-106 A/cm^2
bulk diffusion / initial generation = 1.0e-03
charged-trap barrier lowering at peak field = 0.0502 eV
charged-trap generation factor at peak field = 1.43
trap tunnelling, WKB added fraction (far too high) = 0.67
change of ni and slope with T = 8.2 % per K
final surface n / band density 2.8e19 = 0.42
lowest-state centroid, triangular well = 2.12 nm
lowest-state centroid as oxide thickness share = 0.71 %
finished without a failed check
```
